# Adsorbate Mode Numbers and the Boundary between Oxygen and Hydroxyl Terminations

## Definitions and conventions

A surface cell contains a fixed number of substrate atoms and $N_O$ oxygen atoms. It may also contain $N_H$ hydrogen atoms. Its grand potential is

$$\Omega=E+F-N_O\mu_O-N_H\mu_H ,$$

where $E$ is the electronic energy at the relaxed positions, $F$ is the vibrational free energy, and $\mu_O,\mu_H$ are the chemical potentials per atom. The substrate terms are the same in all phases compared and are left out. So is the pressure–volume work of the solid. At given $T$, $\mu_O$ and $\mu_H$, the phase with the lowest $\Omega$ is stable, and a phase boundary is the place where two values of $\Omega$ are equal.

The vibrations are treated in the Einstein model: each adsorbate mode is an independent harmonic oscillator with one frequency for the whole surface. The substrate is clamped, so $N$ adsorbed atoms have $3N$ modes. Free energies include the zero-point energy. Energies are in eV and pressures in Torr; $\mu_H$ is measured from half the electronic energy of H$_2$.

The mode count already limits the question. Two phases with equal oxygen coverage can have different numbers of modes if another adsorbed element, here hydrogen, is present in different amounts. If the whole composition is equal, so is the number of modes.

## One oscillator

With $x=\hbar\omega/k_BT$, the levels $\hbar\omega(n+\tfrac12)$ form a geometric series:

$$Z=\sum_{n\ge0}e^{-x(n+1/2)}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)} .$$

The free energy $f=-k_BT\ln Z$ is therefore

$$f(\omega)=\frac{\hbar\omega}{2}+k_BT\ln(1-e^{-x})=k_BT\ln\!\left[2\sinh\frac{x}{2}\right].$$

For $x\gg1$ it is the zero-point energy $\hbar\omega/2$. For $x\ll1$, $2\sinh(x/2)=x(1+x^2/24+\dots)$ gives

$$f=k_BT\left[\ln x+\frac{x^2}{24}+O(x^4)\right].$$

The sign of $f$ changes where $2\sinh(x/2)=1$, that is at $x=2\,\mathrm{arsinh}(1/2)=0.96$. A stiffer mode raises the free energy of its phase and a softer one lowers it. An extra mode is thus not a stabilizing contribution as such.

## Simple case: equal composition, three modes against three

Let one oxygen atom sit at a stiff site or at a soft site. The soft site lies higher in electronic energy by $\varepsilon=0.05$ eV. The oxygen mass is 16 u, and the stiff site has springs $K_x=K_y=150$ N/m and $K_z=200$ N/m. From $\omega=\sqrt{K/m_O}$ its wavenumbers are 399, 399 and 461 cm$^{-1}$. The soft springs are 0.4 times as large, which gives 252, 252 and 291 cm$^{-1}$.

Both phases contain the same atoms, so all chemical potentials cancel from the difference of $\Omega$. What remains is a transition temperature, fixed by

$$F_{\rm stiff}(T)-F_{\rm soft}(T)=\varepsilon .$$

The left side grows with $T$, because the entropy of an oscillator falls with $x$:

$$\frac{s}{k_B}=\frac{x}{e^x-1}-\ln(1-e^{-x}),\qquad \frac{1}{k_B}\frac{ds}{dx}=-\frac{xe^x}{(e^x-1)^2}<0 .$$

There is consequently at most one transition. Inserting the expansion of $f$ gives

$$k_BT\,L+\frac{C}{k_BT}=\varepsilon,\qquad L=\sum\ln\frac{\omega_{\rm stiff}}{\omega_{\rm soft}},\qquad C=\frac{\hbar^2}{24}\sum(\omega_{\rm stiff}^2-\omega_{\rm soft}^2).$$

Since the mode numbers are equal, $\hbar$ and $k_BT$ have cancelled inside the logarithm. Here $L=\tfrac32\ln2.5=1.374$, and the classical limit $C\to0$ gives $T=\varepsilon/(k_BL)=422$ K. With $C$ retained, multiplication by $k_BT$ produces a quadratic equation with the solution

$$k_BT=\frac{\varepsilon+\sqrt{\varepsilon^2-4LC}}{2L} .$$

The plus sign is the root that tends to $\varepsilon/L$ when $C\to0$. It gives 368 K, and a numerical root search with the full $f$ gives 370 K. The quantum correction lowers the transition because zero-point energy also favours the soft site.

Now suppose that the two in-plane modes of the soft site are left out while all three modes of the stiff site are kept. At 700 K these two modes contribute $2f=-0.078$ eV, so their omission raises the soft phase by 0.078 eV. At this temperature the false shift exceeds $\varepsilon$ itself. It follows the sign of $f$: near 370 K, where $x\approx0.98$, it is only $-0.001$ eV, and at $T=0$ it is $-0.031$ eV. The order of the phases is thereby inverted: the soft site appears stable below 386 K and the stiff site above. If a soft mode is not harmonic, its oscillator factor has to be replaced by a better partition function for the same coordinate, not deleted.

## Adding hydrogen: six modes against three

Now compare an O termination with an OH termination, one hydrogen being added per oxygen. Let $u$ and $v$ be the displacements of O and H along direction $i$. I assume that the springs between oxygen and surface are unchanged by the hydrogen, and that the directions decouple:

$$V_i=\tfrac12K_iu^2+\tfrac12k_i(v-u)^2 .$$

The $k_i$ are two equal bend springs $k_b$ and one stretch spring $k_s$. The matrix of second derivatives, with masses divided out, is

$$D_i=\begin{pmatrix}(K_i+k_i)/m_O&-k_i/\sqrt{m_Om_H}\\-k_i/\sqrt{m_Om_H}&k_i/m_H\end{pmatrix}.$$

Its eigenvalues are the squared frequencies $\omega_{i1}^2,\omega_{i2}^2$. The bare oxygen has $\omega_{i0}^2=K_i/m_O$. The determinant is

$$\omega_{i1}^2\omega_{i2}^2=\frac{(K_i+k_i)k_i-k_i^2}{m_Om_H}=\frac{K_ik_i}{m_Om_H}
\quad\Rightarrow\quad\frac{\omega_{i1}\omega_{i2}}{\omega_{i0}}=\sqrt{\frac{k_i}{m_H}}\equiv W_i ,$$

and the trace gives

$$\omega_{i1}^2+\omega_{i2}^2-\omega_{i0}^2=k_i\left(\frac1{m_H}+\frac1{m_O}\right).$$

The oxygen springs drop out of both results, although hydrogen does change the individual oxygen frequencies.

Define $\Delta F=F_{OH}-F_O$. When all modes have $x\ll1$, the sum of logarithms contains the product rule and the sum of squares contains the trace:

$$\Delta F=k_BT\sum_{i=1}^3\ln\frac{\hbar W_i}{k_BT}+\frac{\hbar^2}{24k_BT}\sum_{i=1}^3k_i\left(\frac1{m_H}+\frac1{m_O}\right)+\dots$$

The three unpaired modes leave a term $-3k_BT\ln(k_BT)$, which was absent at equal composition. At sufficiently high temperature it makes $\Delta F$ negative within the harmonic model.

The opposite limit has the opposite sign. At $T=0$, $\Delta F=\tfrac{\hbar}{2}\sum_i(\omega_{i1}+\omega_{i2}-\omega_{i0})$, and

$$(\omega_{i1}+\omega_{i2})^2=\omega_{i0}^2+k_i\left(\frac1{m_H}+\frac1{m_O}\right)+2\omega_{i1}\omega_{i2}>\omega_{i0}^2 .$$

Every direction contributes a positive amount. By continuity $\Delta F$ must vanish at some intermediate temperature. It does so only once. Evaluating $\det(D_i-\lambda)$ at $\lambda=\omega_{i0}^2$ gives

$$(\omega_{i1}^2-\omega_{i0}^2)(\omega_{i2}^2-\omega_{i0}^2)=\frac{k_i}{m_O}\left(\frac{k_i}{m_H}-\frac{K_i}{m_O}\right)-\frac{k_i^2}{m_Om_H}=-\frac{K_ik_i}{m_O^2}<0 ,$$

so one of the two frequencies lies below $\omega_{i0}$. Because $s$ is positive and falls with $x$, that mode alone has more entropy than the bare oxygen mode. The OH phase therefore has the larger vibrational entropy, and $\Delta F$ falls steadily with $T$ through a single zero. Below it the added modes work against the hydroxyl phase; above it they help.

## The boundary on the hydrogen and oxygen axes

Let $\Delta E=E_{OH}-E_O-\tfrac12E_{H_2}$ be the electronic binding energy per hydrogen. With one H per cell and equal $N_O$,

$$\Omega_{OH}-\Omega_O=\Delta E+\Delta F-\mu_H ,$$

so the boundary is

$$\mu_H^*=\Delta E+\Delta F .$$

OH is stable for $\mu_H>\mu_H^*$. A positive $\Delta F$ demands a larger hydrogen potential and shrinks the hydroxyl field. If $\mu_H$ and $\mu_O$ are controlled independently, the boundary does not depend on $\mu_O$.

This changes if equilibrium with water ties them together through $2\mu_H+\mu_O=\mu_W$. Substituting $\mu_H=(\mu_W-\mu_O)/2$ gives

$$\Omega_{OH}-\Omega_O=\Delta E+\Delta F-\tfrac12\mu_W+\tfrac12\mu_O,\qquad
\mu_O^*=\mu_W-2(\Delta E+\Delta F).$$

Here OH is stable below $\mu_O^*$. The term $+\tfrac12\mu_O$ arises because hydrogen is now supplied by splitting water, which returns half an oxygen atom to the reservoir per H. The coverage is equal, but the oxygen excess relative to water is not. At fixed $T$ and $\mu_W$ the vibrations shift the boundary by $-2\Delta F$. Since $\mu_O=\tfrac12k_BT\ln p_{O_2}+\text{const}$ for an ideal gas, $\ln p_{O_2}$ shifts by $-4\Delta F/k_BT$.

## From chemical potential to hydrogen pressure

For ideal H$_2$, with $m=m_H$ and molecular mass $2m$,

$$\mu_{H_2}=k_BT\ln\frac{p\Lambda^3}{k_BT}-k_BT\ln q+f(\omega_g),\qquad
\Lambda^2=\frac{\pi\hbar^2}{mk_BT},\qquad\omega_g=\sqrt{\frac{2k_g}{m}} .$$

Here $k_g$ is the spring of the H$_2$ bond. Its length is $r$ and the moment of inertia is $mr^2/2$, so the rotational levels are $\hbar^2J(J+1)/(mr^2)$. Even $J$ has one nuclear spin state and odd $J$ has three. Two adsorbed H atoms have four spin states, so this common factor is divided out:

$$q=\sum_J g_J(2J+1)e^{-\hbar^2J(J+1)/(mr^2k_BT)},\qquad g_{\rm even}=\tfrac14,\quad g_{\rm odd}=\tfrac34 .$$

Let $\mu^\circ$ be the value of $\mu_{H_2}$ at unit pressure. Setting $\tfrac12\mu_{H_2}=\mu_H^*$ gives, with $p^*$ in that unit,

$$\ln p^*=\frac{2(\Delta E+\Delta F)-\mu^\circ}{k_BT} .$$

### Classical limit

If all motions are classical, the surface contributes

$$e^{2\Delta F/k_BT}=\prod_i\left(\frac{\hbar W_i}{k_BT}\right)^2=\frac{\hbar^6k_sk_b^2}{m^3(k_BT)^6} .$$

In the gas, the sum over all $J$ without spin weights becomes $mr^2k_BT/\hbar^2$. Even and odd $J$ each supply half of it, and the weights add to one, so $q=mr^2k_BT/(2\hbar^2)$. Hence

$$e^{-\mu^\circ/k_BT}=\frac{k_BT}{\Lambda^3}\,q\,\frac{k_BT}{\hbar\omega_g}
=\frac{m^3r^2(k_BT)^{9/2}}{2\sqrt2\,\pi^{3/2}\hbar^6\sqrt{k_g}} .$$

Multiplication gives

$$p^*_{\rm cl}=e^{2\Delta E/k_BT}\,\frac{k_sk_b^2r^2}{2\sqrt2\,\pi^{3/2}\sqrt{k_g}\,(k_BT)^{3/2}} .$$

Both $\hbar$ and the hydrogen mass have disappeared. The three coordinates gained by the surface are the three lost by half a molecule. An unequal mode number on the surface therefore leaves no arbitrary unit in the complete balance. It also follows that, within this model, any isotope shift of the boundary is a quantum effect.

### Slope of the boundary

Let $\beta=1/k_BT$. Since $\partial(\beta F)/\partial\beta=U$ for the modes, and $\partial(\beta\mu^\circ)/\partial\beta=h_{H_2}$, the gas enthalpy per molecule,

$$\frac{d\ln p^*}{d\beta}=2\Delta h,\qquad \Delta h=\Delta E+\Delta U-\tfrac12h_{H_2} .$$

In the classical limit $\Delta U=3k_BT$ and $h_{H_2}=(\tfrac52+1+1)k_BT$, so $\Delta h=\Delta E+\tfrac34k_BT$. Differentiating $\ln p^*_{\rm cl}=2\beta\Delta E+\tfrac32\ln\beta+\text{const}$ gives the same value.

## Numbers for a hydroxylated polar oxide face

Take $T=700$ K, so $k_BT=0.06032$ eV, and $\Delta E=-1.20$ eV. The oxygen springs are those of the stiff site above. The hydrogen springs are $k_b=20$ N/m and $k_s=760$ N/m; the gas has $k_g=575$ N/m and $r=0.074$ nm. Diagonalizing the matrices $D_i$ gives:

- O phase: 399, 399, 461 cm$^{-1}$.
- OH phase: 379, 379, 447, 611, 611, 3690 cm$^{-1}$.

Summing $f$ over the modes gives $F_O=-0.022$ eV and $F_{OH}=0.234$ eV. The difference is

$$\Delta F=0.3012-0.0457=0.2555\ \text{eV},$$

where the first term is the zero-point part and the second the thermal part. At 700 K the three additional modes therefore oppose hydroxylation. A root search puts the sign change of $\Delta F$ near 1740 K.

The boundary lies at $\mu_H^*=-1.2000+0.2555=-0.9445$ eV. The gas formula, with the rotational sum evaluated level by level, gives $\mu^\circ=-1.0435$ eV at 1 Torr. Thus

$$\ln\frac{p^*}{\text{Torr}}=\frac{-1.8890+1.0435}{0.06032}=-14.02,\qquad p^*=8.2\times10^{-7}\ \text{Torr}.$$

If adsorbate vibrations are dropped but the gas is unchanged, $p^*$ is $1.7\times10^{-10}$ Torr. The ratio is $e^{2\Delta F/k_BT}\approx4800$, with the electronic energies and the oxygen coverage the same in both calculations.

Keeping just the OH stretch gives $3.4\times10^{-7}$ Torr, a factor of 2.4 below the full result. The reason is the zero of $f$ at $x=0.96$. The bends have $x=1.26$ at 700 K, so each contributes little, about 0.018 eV. The slight softening of the oxygen modes offsets part of that. This agreement belongs to the chosen temperature: near 1740 K the full $\Delta F$ vanishes, while the stretch still contributes a large positive energy.

At a fixed H$_2$ pressure of $10^{-6}$ Torr, root searches give these boundary temperatures:

- all modes: 704 K;
- no adsorbate modes: 854 K;
- stretch only: 720 K.

The first value also follows from the slope. Explicit sums for the internal energies give $\Delta h=-1.077$ eV at 700 K, so

$$\frac{d\ln p^*}{dT}=-\frac{2\Delta h}{k_BT^2}=0.051\ \text{K}^{-1}.$$

Going from $8.18\times10^{-7}$ to $10^{-6}$ Torr changes $\ln p$ by 0.20, which corresponds to 4 K.

On the oxygen axis, with water potential and temperature fixed, the shift is $-2\Delta F=-0.511$ eV. In oxygen pressure this is $-4\Delta F/(k_BT\ln10)=-7.4$ decades.

The classical formula gives $1.8\times10^{-7}$ Torr at 700 K. For deuterium, with the same springs, deuterium masses and spin weights $g_{\rm even}=6/9$, $g_{\rm odd}=3/9$, the full calculation gives $4.5\times10^{-7}$ Torr. This is 0.55 times the hydrogen value and lies between it and the mass-free classical value. In this example the OD phase survives to lower gas pressure than the OH phase.

## What happens at the boundary

The calculation compares a bare phase with a fully hydroxylated one. If the sites are independent, the coverage $\theta$ by hydrogen changes smoothly. One site has statistical weights $1$ and $e^{(\mu_H-\mu_H^*)/k_BT}$, hence

$$\frac{\theta}{1-\theta}=e^{(\mu_H-\mu_H^*)/k_BT}=\sqrt{\frac{p}{p^*}} .$$

At $p=10p^*$, $\theta=\sqrt{10}/(1+\sqrt{10})=0.76$. The line $p=p^*$ is then the midpoint of a crossover.

Let neighbouring H atoms on a ring attract by $J$, and raise the site energy by $J$ so that the energy per H at full coverage is unchanged. With occupations $n_i=0,1$, the energy at $\mu_H=\mu_H^*$ is

$$J\sum_in_i-J\sum_in_in_{i+1}=J\sum_in_i(1-n_{i+1}).$$

The last sum counts the occupied sites that are followed by an empty one, and on a ring their number is unchanged when occupied and empty sites are exchanged. Thus $\theta=\tfrac12$ remains at the boundary. For ten sites, $J=0.10$ eV and 700 K, summing all 1024 configurations gives $\theta=0.91$ at $10p^*$. Attraction has sharpened the change, but there is no discontinuity. This is not an effect of the small size: an infinite ring gives the same $\theta=0.91$ and also changes smoothly, as a one-dimensional chain with short-range forces does at any finite temperature. Ordered phases at intermediate coverage would require their own grand potentials.

## Comparison with a real surface and the size of neglected effects

The springs and bond lengths are round values chosen with hydroxyl on MgO(111) in mind, whose alternating charged layers make it polar; they are not fitted to that surface. With a rough lattice constant $a=0.42$ nm, the cell area is $\sqrt3a^2/4=0.076$ nm$^2$, and $\Delta F$ amounts to 3.3 eV/nm$^2$. The value $\Delta E=-1.20$ eV is a model choice that places the boundary in vacuum annealing; it is not an MgO energy. Hydrogen can compensate the polarity, and removing all of it may cost much more. Doubling the binding to $-2.40$ eV moves the boundary at an H$_2$ partial pressure of $10^{-6}$ Torr from 704 to 1492 K. At the higher temperature a gas in equilibrium would also contain a substantial share of hydrogen atoms, so the total pressure would then be larger than that of H$_2$ alone. A real surface can also lose hydroxyl as water, which removes oxygen. That breaks the fixed-coverage assumption, and the present model cannot say by how much the stability limit moves.

Other omissions can be sized at 700 K:

- **Stretch anharmonicity.** A Morse bond of depth $D$ lowers the zero-point level by $(\hbar\omega)^2/(16D)$. With rough depths of 4.8 eV for OH and 4.7 eV for H$_2$, OH minus half of H$_2$ gives $-0.7$ meV.
- **Curved bending.** Let the tilt energy be $\tfrac12k_bd^2\alpha^2$, with tilt angle $\alpha$ and OH length $d=0.096$ nm. Replacing the flat measure $\alpha\,d\alpha$ by $\sin\alpha\,d\alpha$ in the classical integral adds 1.1 meV. Since the bend has $x=1.26$ and is not classical at 700 K, this overstates the effect; the quantum levels of a rigid rotor in the same tilt potential give 0.1 to 0.2 meV.
- **Dispersion.** Spreading the bend frequencies uniformly over $\pm20\%$ changes $\Delta F$ by $-0.7$ meV.
- **Changed oxygen springs.** If hydrogen weakens all three $K_i$ by 20%, $\Delta F$ changes by $-21$ meV and $p^*$ is multiplied by 0.49. The classical estimate $\tfrac32k_BT\ln0.8=-20$ meV explains the size.
- **Electronic energy.** An error of $+0.10$ eV in $\Delta E$ multiplies $p^*$ by $e^{0.20/0.06032}\approx28$.

For the sizes assumed here the electronic energy matters most among these, followed by the assumption of unchanged oxygen springs. The unfitted hydrogen springs matter at least as much as the latter: lowering $k_s$ by 20% changes $\Delta F$ by $-24$ meV, and halving or doubling $k_b$ changes it by $-45$ or $+49$ meV. The adsorbate shift of 0.26 eV is larger than any of these, so for these parameters it cannot be dropped while the gas keeps its vibration. Half of the H$_2$ vibrational free energy is 0.136 eV; if gas and adsorbate vibrations are dropped together, the net error is 0.12 eV, a factor of about 50 in $p^*$, comparable to an uncertainty of 0.1 eV in $\Delta E$.
